**Three-resonator circulator: matching condition and modulated links**

Three equal resonators with port energy-decay rate `kappa`, hopping `J` and loop flux `Phi` circulate perfectly on resonance when `Phi = pi/2` and `J = kappa/2`. The program asserts that the derived scattering amplitudes agree with direct matrix inversion, and that a scan over hopping and flux finds near-perfect circulation in this sense only around that point. Wave packets on explicit tight-binding leads test the port model without assuming input-output relations; at the matched point 99.4% of the packet goes forward, the rest reflecting its finite spectral width. Further assertions cover flux reversal, the freedom to redistribute hopping phases, scattering eigenphases, off-resonance powers, bandwidth and internal loss. A harmonic calculation confirms that modulated links produce the flux, with an error that halves when the resonator spacing doubles. For a 1 GHz port linewidth, the output gives a hopping of 0.5 GHz and a 20 dB isolation bandwidth of 0.201 GHz. With the whole flux phase placed on the drive of the link between resonators 1 and 2, static link hopping lowers the lossless isolation at the ports' own frequencies to 19.1 dB. Retuning with loss included removes the leakage at these frequencies in the model, but not the leakage in other sidebands, and leaves a worst insertion loss of 0.85 dB.

## Numerical verification

```python
# Result under test: three equal resonators, each with one port of energy decay
# rate kappa, coupled pairwise with hopping J around a flux Phi, form a perfect
# circulator on resonance when Phi = pi/2 and J = kappa/2.
# Symbols: Delta = drive minus resonance frequency; ke, ki = port and internal
# energy decay rates; S[out, in] = scattering amplitudes; time factor exp(-i w t).
# In the example all rates are divided by 2 pi and given in GHz.
# Resonators are indexed 0, 1, 2 in code and 1, 2, 3 in printed labels.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, least_squares
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import expm_multiply


def ring(J, phases):
    """Hopping matrix; phases belong to hops 0->1, 1->2, 2->0."""
    H = np.zeros((3, 3), complex)
    for source, phase in enumerate(phases):
        target = (source + 1) % 3
        H[target, source] = J * np.exp(1j * phase)
        H[source, target] = J * np.exp(-1j * phase)
    return H


def scatter(H, Delta, ke, ki=0.0):
    M = ((ke + ki) / 2 - 1j * Delta) * np.eye(3) + 1j * H
    return -np.eye(3) + ke * np.linalg.inv(M)


def closed_form(J, Phi, Delta, ke, ki=0.0):
    """Derived reflection, 0->1 and 0->2 amplitudes."""
    g = (ke + ki) / 2 - 1j * Delta
    D = g**3 + 3 * g * J**2 - 2j * J**3 * np.cos(Phi)
    r = -1 + ke * (g**2 + J**2) / D
    t1 = -1j * ke * J * np.exp(1j * Phi / 3) * (g - 1j * J * np.exp(-1j * Phi)) / D
    t2 = -1j * ke * J * np.exp(-1j * Phi / 3) * (g - 1j * J * np.exp(1j * Phi)) / D
    return np.array([r, t1, t2])


def flux_ring(J, Phi):
    return ring(J, [Phi / 3] * 3)


def db(x):
    return 10 * np.log10(x)


def worst_isolation(S):
    P = abs(S)**2
    return min(P[2, 0] / P[0, 2], P[0, 1] / P[1, 0], P[1, 2] / P[2, 1])


quarter = np.pi / 2
rng = np.random.default_rng(4)

# Closed amplitudes against direct matrix inversion, including internal loss
for _ in range(30):
    J, Phi, Delta, ke, ki = rng.uniform([0.1, -3, -2, 0.2, 0], [2, 3, 2, 2, 1])
    direct = scatter(flux_ring(J, Phi), Delta, ke, ki)[:, 0]
    assert np.allclose(direct, closed_form(J, Phi, Delta, ke, ki), atol=1e-11)

# Perfect circulation, phase of the transmitted wave, and flux reversal
S_ideal = scatter(flux_ring(0.5, quarter), 0, 1)
target = np.array([[0, 1, 0], [0, 0, 1], [1, 0, 0]])
assert np.allclose(abs(S_ideal), target, atol=1e-12)
assert np.isclose(S_ideal[2, 0], -1j * np.exp(-1j * np.pi / 6))
assert np.allclose(abs(scatter(flux_ring(0.5, -quarter), 0, 1)), target.T, atol=1e-12)
for Phi in (0, np.pi):
    S = scatter(flux_ring(0.7, Phi), 0.2, 1)
    assert np.allclose(abs(S), abs(S).T)

# Only the loop sum of hopping phases matters
free = rng.uniform(-3, 3, 2)
S = scatter(ring(0.8, [free[0], free[1], 1.1 - free.sum()]), 0.3, 1)
assert np.allclose(abs(S), abs(scatter(flux_ring(0.8, 1.1), 0.3, 1)))

# Other fluxes between zero and pi circulate perfectly only at a shifted frequency
for Phi in (0.6, 1.0, 2.2):
    J = 1 / (2 * np.sin(Phi))
    S = scatter(flux_ring(J, Phi), -J * np.cos(Phi), 1)
    assert np.allclose(abs(S), target, atol=1e-11)

# Global scan on resonance: near-perfect forward circulation occurs at one place only
near_perfect = []
best = (-1, 0, 0)
for J in np.arange(1, 151) * 0.02:
    fluxes = np.linspace(-np.pi, np.pi, 181)
    M = np.array([0.5 * np.eye(3) + 1j * flux_ring(J, p) for p in fluxes])
    forward = abs(np.linalg.inv(M)[:, 2, 0])**2
    best = max(best, (forward.max(), J, fluxes[forward.argmax()]))
    near_perfect += [(J, p) for p, f in zip(fluxes, forward) if f > 0.999]
assert abs(best[1] - 0.5) < 1e-9 and abs(best[2] - quarter) < 1e-9
assert all(abs(J - 0.5) < 0.05 and abs(p - quarter) < 0.1 for J, p in near_perfect)

# Supermode frequencies and equally spaced scattering eigenphases
modes = np.linalg.eigvalsh(flux_ring(0.5, quarter))
assert np.allclose(modes, np.array([-1, 0, 1]) * np.sqrt(3) / 2, atol=1e-12)
angles = np.sort(np.angle(np.linalg.eigvals(S_ideal)) % (2 * np.pi))
gaps = np.diff(np.append(angles, angles[0] + 2 * np.pi))
assert np.allclose(gaps, 2 * np.pi / 3)

# Off-resonance power formulas
for y in (-2.1, -0.4, 0.2, 1.3, 3.0):
    N = y**6 - 3 * y**4 + 12 * y**2 + 16
    powers = np.array([y**2 * (y**4 - 3 * y**2 + 4), 4 * y**2, 4 * (4 + y**2)]) / N
    direct = abs(scatter(flux_ring(0.5, quarter), y / 2, 1)[:, 0])**2
    assert np.allclose(powers, direct)

# Microscopic port: a resonator tied to a tight-binding lead of unit hopping
# decays in energy at kappa = 2 v^2. Finite lead bandwidth gives a 1 % correction.
length, v = 100, np.sqrt(0.02)
H = lil_matrix((length + 1, length + 1), dtype=complex)
H[0, 1] = H[1, 0] = v
for n in range(1, length):
    H[n, n + 1] = H[n + 1, n] = -1
start = np.zeros(length + 1, complex)
start[0] = 1
energy = [abs(expm_multiply(-1j * t * H.tocsr(), start)[0])**2 for t in (10, 40)]
decay_ratio = np.log(energy[0] / energy[1]) / 30 / (2 * v**2)
assert abs(decay_ratio - 1) < 0.03


def packet_powers(J, kappa, length=400, width=40):
    """Send a wave packet through lead 0; return final power in each lead."""
    size = 3 + 3 * length
    H = lil_matrix((size, size), dtype=complex)
    H[:3, :3] = flux_ring(J, quarter)
    for lead in range(3):
        first = 3 + lead * length
        H[lead, first] = H[first, lead] = np.sqrt(kappa / 2)
        for n in range(first, first + length - 1):
            H[n, n + 1] = H[n + 1, n] = -1
    n = np.arange(length)
    psi = np.zeros(size, complex)
    psi[3:3 + length] = np.exp(-(n - length / 2)**2 / (4 * width**2) - 1j * quarter * n)
    psi /= np.linalg.norm(psi)
    psi = expm_multiply(-1j * (length / 2) * H.tocsr(), psi)
    return (abs(psi[3:])**2).reshape(3, length).sum(axis=1)


# Packet energy spread is 1/width; finite lead bandwidth limits agreement to 0.004
packets = {}
for ratio in (0.5, 1.0):
    kappa = 0.4
    packets[ratio] = packet_powers(ratio * kappa, kappa)
    energies = np.linspace(-5, 5, 201) / 40
    weights = np.exp(-(energies * 40)**2 / 2)
    expected = sum(w * abs(closed_form(ratio * kappa, quarter, e, kappa))**2
                   for w, e in zip(weights, energies)) / weights.sum()
    assert np.max(abs(packets[ratio] - expected)) < 0.004


def modulated(J3, phase, static, spacing, offsets, ke, ki=0.0, N=8):
    """Full harmonic response of resonators spaced in frequency and joined by
    links static + 2 J cos(m spacing t - phase), with m the spacing multiple.
    The argument phase applies to the first link; the other links have phase zero.
    Returns resonant amplitudes and total output power for each input."""
    n = np.arange(-N, N + 1)
    size = len(n)
    M = np.zeros((3 * size, 3 * size), complex)
    block = [slice(j * size, (j + 1) * size) for j in range(3)]
    for j in range(3):
        M[block[j], block[j]] = np.diag(
            (ke + ki) / 2 - 1j * ((n - j) * spacing - offsets[j]))
    for J, (a, b, m, p) in zip(J3, [(1, 0, 1, phase), (2, 1, 1, 0), (2, 0, 2, 0)]):
        link = (static * np.eye(size) + J * np.exp(1j * p) * np.eye(size, k=-m)
                + J * np.exp(-1j * p) * np.eye(size, k=m))
        M[block[a], block[b]] += 1j * link
        M[block[b], block[a]] += 1j * link
    resonant = [j * size + N + j for j in range(3)]
    out = ke * np.linalg.inv(M)[:, resonant]
    for column, row in enumerate(resonant):
        out[row, column] -= 1
    return out[resonant], (abs(out)**2).sum(axis=0)


# Modulated links realise the flux; their residual error falls as 1/spacing
errors = []
for spacing in (2000, 4000):
    S, _ = modulated([0.5] * 3, quarter, 1.0, spacing, [0] * 3, 1)
    errors.append(np.max(abs(abs(S) - target)))
assert errors[0] < 2e-3 and 1.8 < errors[0] / errors[1] < 2.2
S, _ = modulated([0.8] * 3, 1.1, 0, 1e5, [0] * 3, 1)
assert np.allclose(abs(S), abs(scatter(flux_ring(0.8, 1.1), 0, 1)), atol=1e-3)

# Worked example: rough parameters of thin-film lithium niobate resonators.
# Isolation and leakage with modulated links count only light at each port's own
# frequency, and depend on how the flux is split among the drives if links have a
# static part.
wavelength_nm = 1550.0
carrier = const.c / (wavelength_nm * 1e-9) / 1e9
ke, Q_internal, spacing = 1.0, 2e6, 20.0
J = ke / 2
ki = carrier / Q_internal
total = ke + ki
H0 = flux_ring(J, quarter)
sample = 0.1
sample_power = abs(scatter(H0, sample, ke)[:, 0])**2


def isolation_gap(Delta):
    return worst_isolation(scatter(H0, Delta, ke)) - 100


half_width = brentq(isolation_gap, 0.01, 0.5)
assert np.isclose(half_width, ke / np.sqrt(99), rtol=1e-8)

S_loss = scatter(H0, 0, ke, ki)
S_loss_tuned = scatter(flux_ring(total / 2, quarter), 0, ke, ki)
assert abs(S_loss_tuned[1, 0]) < 1e-12
assert np.isclose(abs(S_loss_tuned[2, 0]), ke / total)
assert np.isclose(S_loss_tuned[0, 0], -ki / total)

mismatch = 0.05
S_mismatch = scatter(H0 + np.diag([0, mismatch, 0]), 0, ke)
S_rotating, power_rotating = modulated([J] * 3, quarter, 0, spacing, [0] * 3, ke)
static = 2 * J
S_static, power_static = modulated([J] * 3, quarter, static, spacing, [0] * 3, ke)
S_check, _ = modulated([J] * 3, quarter, static, spacing, [0] * 3, ke, N=12)
assert np.allclose(S_static, S_check, atol=1e-6)
sideband = np.max(power_static - (abs(S_static)**2).sum(axis=0))


def blocked(x):
    S, _ = modulated(x[4:], x[3], static, spacing, x[:3], ke, ki)
    leaks = np.array([S[1, 0], S[2, 1], S[0, 2]])
    return np.concatenate([leaks.real, leaks.imag])


S_all, _ = modulated([J] * 3, quarter, static, spacing, [0] * 3, ke, ki)
tuned = least_squares(blocked, [0, 0, 0, quarter] + [total / 2] * 3,
                      xtol=1e-13, ftol=1e-13, gtol=1e-13).x
S_tuned, _ = modulated(tuned[4:], tuned[3], static, spacing, tuned[:3], ke, ki)
leak_tuned = max(abs(S_tuned[1, 0]), abs(S_tuned[2, 1]), abs(S_tuned[0, 2]))**2
forward_tuned = min(abs(S_tuned[2, 0]), abs(S_tuned[0, 1]), abs(S_tuned[1, 2]))**2
assert leak_tuned < 1e-6

index, thermo_optic, pockels = 2.2, 4e-5, 30e-12
link_share, electrode_gap, air_breakdown = 0.1, 5e-6, 0.03
drift = carrier * thermo_optic / index
index_swing = index * 2 * J / (carrier * link_share)
field = 2 * index_swing / (index**3 * pockels)
field_MV_cm = field / 1e8
temperature = 300.0
photons = 1 / np.expm1(const.h * carrier * 1e9 / (const.k * temperature))

print(f"Lead test: decay rate / kappa = {decay_ratio:.3f}")
for ratio, p in packets.items():
    print(f"Packet J/kappa={ratio}: refl, leak, forward = {p[0]:.4f}, {p[1]:.4f}, {p[2]:.4f}")
print(f"Scan optimum: J/kappa = {best[1]:.2f}, flux/pi = {best[2] / np.pi:.2f}")
print("Scattering eigenphase gaps =", np.round(np.degrees(gaps), 3), "deg")
print(f"Wavelength = {wavelength_nm:.0f} nm")
print(f"Carrier frequency = {carrier / 1e3:.2f} THz")
print(f"Port linewidth kappa/2pi = {ke:.3f} GHz")
print(f"Required hopping J/2pi = {J:.3f} GHz")
print("Supermode shifts =", np.round(np.linalg.eigvalsh(H0), 3) + 0.0, "GHz")
print("Ideal power matrix, rows = output ports 1 to 3:")
for row in abs(S_ideal)**2:
    print("  " + "  ".join(f"{value:.3f}" for value in row))
print(f"Sample detuning = {sample:.2f} GHz")
print(f"  reflection = {sample_power[0]:.5f}")
print(f"  leakage = {sample_power[1]:.5f}")
print(f"  forward = {sample_power[2]:.5f}")
print(f"Full width for 20 dB isolation = {2 * half_width:.4f} GHz")
print(f"Internal Q (rough) = {Q_internal:.1e}")
print(f"Internal linewidth = {ki:.4f} GHz; loaded Q = {carrier / total:.3e}")
print(f"Loss, J unchanged: isolation = {db(worst_isolation(S_loss)):.1f} dB")
print(f"Loss, isolation restored at J/2pi = {total / 2:.4f} GHz")
print(f"  insertion loss = {-db(abs(S_loss_tuned[2, 0])**2):.2f} dB")
print(f"  return loss = {-db(abs(S_loss_tuned[0, 0])**2):.1f} dB")
print(f"Resonator 2 offset = {mismatch:.2f} GHz")
print(f"  worst isolation = {db(worst_isolation(S_mismatch)):.1f} dB")
print(f"Resonator spacing = {spacing:.0f} GHz")
print(f"Link drives = {spacing:.0f}, {spacing:.0f}, {2 * spacing:.0f} GHz")
print(f"Counter-rotating terms: isolation = {db(worst_isolation(S_rotating)):.1f} dB")
print(f"Static link hopping = {static:.2f} GHz")
print(f"  with static part: isolation = {db(worst_isolation(S_static)):.1f} dB")
print(f"  largest power in other sidebands = {sideband:.2e}")
print(f"Link terms and loss, untuned: isolation = {db(worst_isolation(S_all)):.1f} dB")
print("Retuned resonator offsets =", np.round(tuned[:3], 4), "GHz")
print(f"Retuned drive phase = {tuned[3] / np.pi:.4f} pi")
print("Retuned hoppings (links 12, 23, 13) =", np.round(tuned[4:], 4), "GHz")
print(f"  retuned largest leakage at port frequency = {leak_tuned:.1e} (numerical zero of the model)")
print(f"  retuned worst insertion loss = {-db(forward_tuned):.2f} dB")
print(f"Rough index = {index}; thermo-optic coefficient = {thermo_optic:.0e} /K")
print(f"Thermal drift size = {drift:.1f} GHz/K")
print(f"Temperature error for 20 dB isolation, lossless ideal ring = {1e3 * half_width / drift:.0f} mK")
print(f"Rough Pockels coefficient = {pockels * 1e12:.0f} pm/V; link share = {link_share}")
print(f"Link index swing = {index_swing:.1e}; drive field = {field_MV_cm:.4f} MV/cm")
print(f"Electrode gap = {electrode_gap * 1e6:.0f} um; drive = {field * electrode_gap:.1f} V")
print(f"Drive field / rough air breakdown ({air_breakdown} MV/cm) = {field_MV_cm / air_breakdown:.2f}")
print(f"Thermal photons per mode at {temperature:.0f} K = {photons:.1e}")
print("success")
```

Running it gives:

```
Lead test: decay rate / kappa = 1.010
Packet J/kappa=0.5: refl, leak, forward = 0.0030, 0.0031, 0.9939
Packet J/kappa=1.0: refl, leak, forward = 0.0610, 0.0948, 0.8442
Scan optimum: J/kappa = 0.50, flux/pi = 0.50
Scattering eigenphase gaps = [120. 120. 120.] deg
Wavelength = 1550 nm
Carrier frequency = 193.41 THz
Port linewidth kappa/2pi = 1.000 GHz
Required hopping J/2pi = 0.500 GHz
Supermode shifts = [-0.866  0.     0.866] GHz
Ideal power matrix, rows = output ports 1 to 3:
  0.000  1.000  0.000
  0.000  0.000  1.000
  1.000  0.000  0.000
Sample detuning = 0.10 GHz
  reflection = 0.00942
  leakage = 0.00971
  forward = 0.98086
Full width for 20 dB isolation = 0.2010 GHz
Internal Q (rough) = 2.0e+06
Internal linewidth = 0.0967 GHz; loaded Q = 1.764e+05
Loss, J unchanged: isolation = 26.7 dB
Loss, isolation restored at J/2pi = 0.5484 GHz
  insertion loss = 0.80 dB
  return loss = 21.1 dB
Resonator 2 offset = 0.05 GHz
  worst isolation = 26.0 dB
Resonator spacing = 20 GHz
Link drives = 20, 20, 40 GHz
Counter-rotating terms: isolation = 40.6 dB
Static link hopping = 1.00 GHz
  with static part: isolation = 19.1 dB
  largest power in other sidebands = 9.65e-03
Link terms and loss, untuned: isolation = 18.6 dB
Retuned resonator offsets = [ 0.0699 -0.0092 -0.1034] GHz
Retuned drive phase = 0.4923 pi
Retuned hoppings (links 12, 23, 13) = [0.5524 0.5524 0.5509] GHz
  retuned largest leakage at port frequency = 8.9e-28 (numerical zero of the model)
  retuned worst insertion loss = 0.85 dB
Rough index = 2.2; thermo-optic coefficient = 4e-05 /K
Thermal drift size = 3.5 GHz/K
Temperature error for 20 dB isolation, lossless ideal ring = 29 mK
Rough Pockels coefficient = 30 pm/V; link share = 0.1
Link index swing = 1.1e-04; drive field = 0.0071 MV/cm
Electrode gap = 5 um; drive = 3.6 V
Drive field / rough air breakdown (0.03 MV/cm) = 0.24
Thermal photons per mode at 300 K = 3.7e-14
success
```
